# One-dimensional helium with delta interactions: Hartree-Fock and correlation: verification in Python

```python
"""
One-dimensional helium with delta interactions, Hartree atomic units:
  H = -1/2 d1^2 - 1/2 d2^2 - Z delta(x1) - Z delta(x2) + delta(x1-x2)
Result under test: the restricted closed-shell Hartree-Fock ground state is
  phi(x) = k / sinh(k(|x|+x0)),  k = Z - 1/2,  coth(k x0) = Z/k,  Z > 1/2,
  orbital energy eps = -k^2/2, total energy E = -Z^2 + Z/2 - 1/12.
The accurate two-electron energy is found by two separate methods:
a variational expansion and a momentum-space integral equation.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def hf_energy(Z):
    return -Z**2 + Z / 2 - 1 / 12


def orbital_parameters(Z):
    k = Z - 0.5
    return k, np.arctanh(k / Z) / k


def orbital(x, Z):
    k, x0 = orbital_parameters(Z)
    return k / np.sinh(k * (abs(x) + x0))


def line_integral(f, upper=40.0):
    """Integral over the whole line of an even function."""
    parts = [(0.0, 2.0), (2.0, 10.0), (10.0, upper)]
    return 2 * sum(quad(f, lo, hi, epsabs=1e-12, epsrel=1e-11)[0]
                   for lo, hi in parts)


def scf_on_grid(Z, h, half_length=16.0):
    """Self-consistent finite-difference solution, delta on one node."""
    n = int(round(half_length / h))
    size = 2 * n + 1
    off = np.full(size - 1, -0.5 / h**2)
    density = np.zeros(size)
    change = 1.0
    for _ in range(100):
        diag = 1 / h**2 + density
        diag[n] -= Z / h
        val, vec = eigh_tridiagonal(diag, off, select="i",
                                    select_range=(0, 0))
        new = vec[:, 0]**2 / h
        change = np.max(abs(new - density))
        if change < 1e-9:
            break
        density = 0.4 * density + 0.6 * new
    assert change < 1e-7
    repulsion = h * np.sum(new**2)
    return np.array([2 * val[0] - repulsion, val[0], repulsion, new[n]])


# Hartree-Fock: grid solution, extrapolated in h^2, against the formulas
grid_results = {}
for Z in (1.0, 2.0, 3.0):
    coarse, fine = scf_on_grid(Z, 0.02), scf_on_grid(Z, 0.01)
    grid = (4 * fine - coarse) / 3
    formula = np.array([hf_energy(Z), -(Z - 0.5)**2 / 2,
                        Z / 2 - 1 / 6, Z - 0.25])
    assert np.allclose(grid, formula, atol=2e-5, rtol=0), (Z, grid, formula)
    grid_results[Z] = grid[0]

# The closed-form orbital: equation, cusp, norm and energy parts
Z = 2.0
k, x0 = orbital_parameters(Z)
eps = -k**2 / 2
step = 1e-3
for x in (0.3, 1.0, 2.5):
    p = orbital(x, Z)
    second = (orbital(x + step, Z) - 2 * p + orbital(x - step, Z)) / step**2
    assert abs(-second / 2 + p**3 - eps * p) < 2e-5


def slope(x):
    """Fourth-order one-sided derivative, usable at x = 0+."""
    d = 1e-3
    c = (-25 / 12, 4, -3, 4 / 3, -1 / 4)
    return sum(cj * orbital(x + j * d, Z) for j, cj in enumerate(c)) / d


assert abs(slope(0.0) + Z * orbital(0.0, Z)) < 1e-7
norm = line_integral(lambda x: orbital(x, Z)**2)
kinetic = line_integral(lambda x: slope(x)**2)
attraction = -2 * Z * orbital(0.0, Z)**2
repulsion = line_integral(lambda x: orbital(x, Z)**4)
E_hf = hf_energy(Z)
assert abs(norm - 1) < 1e-9
assert abs(kinetic + attraction + repulsion - E_hf) < 1e-6
assert abs(kinetic + E_hf) < 1e-6


# Trial densities: best exponential, and convexity of the functional
def density_energy(rho, drho):
    return (line_integral(lambda x: drho(x)**2 / (4 * rho(x)))
            - 2 * Z * rho(0.0) + line_integral(lambda x: rho(x)**2))


def exponential_energy(a):
    return density_energy(lambda x: a * np.exp(-2 * a * x),
                          lambda x: -2 * a**2 * np.exp(-2 * a * x))


best = minimize_scalar(exponential_energy, bounds=(1.0, 3.0),
                       method="bounded", options={"xatol": 1e-7})
unscreened = exponential_energy(Z)
assert abs(best.x - (Z - 0.25)) < 1e-4
assert abs(best.fun + (Z - 0.25)**2) < 1e-7
assert abs(best.fun - E_hf - 1 / 48) < 1e-7
assert abs(unscreened - (-Z**2 + Z / 2)) < 1e-7
for a, b in ((1.0, 3.0), (1.5, 2.0)):
    mixed = density_energy(
        lambda x: (a * np.exp(-2 * a * x) + b * np.exp(-2 * b * x)) / 2,
        lambda x: -a**2 * np.exp(-2 * a * x) - b**2 * np.exp(-2 * b * x))
    assert mixed < (exponential_energy(a) + exponential_energy(b)) / 2
    assert mixed > E_hf


# Accurate energy, first method: explicitly correlated exponentials
def pair_matrices(a, b, c, a2, b2, c2):
    """Overlap, kinetic, nuclear-contact and electron-contact integrals."""
    A, B, C = a + a2, b + b2, c + c2
    opposite = 2 / ((A + C) * (B + C))
    first_outer = 2 / ((A + B) * (A + C))
    second_outer = 2 / ((A + B) * (B + C))
    overlap = opposite + first_outer + second_outer
    kin = 0.5 * ((a * a2 + b * b2 + 2 * c * c2) * overlap
                 + (a * c2 + a2 * c) * (opposite + first_outer - second_outer)
                 + (b * c2 + b2 * c) * (opposite - first_outer + second_outer))
    return np.array([overlap, kin, 2 / (B + C) + 2 / (A + C), 2 / (A + B)])


# one matrix element set against direct two-dimensional quadrature
ga, gb, gc, ha, hb, hc = 1.3, 2.0, -0.4, 3.0, 1.5, 0.6
nodes, weights = np.polynomial.legendre.leggauss(60)
t = (nodes + 1) / 2
wt = weights / 2
direct = np.zeros(2)
# wedges between contact lines, each spanned by two edge vectors
edges = [(1, 0), (1, 1), (0, 1), (-1, 0), (-1, -1), (0, -1), (1, 0)]
r = 12 * t
R, Q = np.meshgrid(r, r)
W = np.outer(12 * wt, 12 * wt)
for e, f in zip(edges[:-1], edges[1:]):
    X, Y = R * e[0] + Q * f[0], R * e[1] + Q * f[1]
    jac = abs(e[0] * f[1] - e[1] * f[0])

    def g_fun(x, y):
        return np.exp(-ga * abs(x) - gb * abs(y) - gc * abs(x - y))

    def h_fun(x, y):
        return np.exp(-ha * abs(x) - hb * abs(y) - hc * abs(x - y))

    d = 1e-5
    grad = 0
    for dx, dy in ((d, 0), (0, d)):
        # nodes lie farther than d from every contact line
        grad = grad + ((g_fun(X + dx, Y + dy) - g_fun(X - dx, Y - dy))
                       * (h_fun(X + dx, Y + dy) - h_fun(X - dx, Y - dy))
                       / (4 * d * d))
    direct += jac * np.array([np.sum(W * g_fun(X, Y) * h_fun(X, Y)),
                              np.sum(W * grad) / 2])
assert np.allclose(direct, pair_matrices(ga, gb, gc, ha, hb, hc)[:2],
                   rtol=1e-6)

single = (1.3, 2.0, 3.0, 4.5)
basis = np.array([(a, b, c) for i, a in enumerate(single)
                  for b in single[i:] for c in (-0.4, 0.0, 0.6, 1.5)])
a, b, c = (basis[:, j][:, None] for j in range(3))
mats = (pair_matrices(a, b, c, a.T, b.T, c.T)
        + pair_matrices(a, b, c, b.T, a.T, c.T))
scale = 1 / np.sqrt(np.diag(mats[0]))
mats = mats * np.outer(scale, scale)
S_val, S_vec = eigh(mats[0])
keep = S_val > 1e-10
X = S_vec[:, keep] / np.sqrt(S_val[keep])
H = mats[1] - Z * mats[2] + mats[3]
val, vec = eigh(X.T @ H @ X)
E_var = val[0]
ground = X @ vec[:, 0]
T_acc, contact_nuc, V_ee_acc = (ground @ m @ ground for m in mats[1:])


# Accurate energy, second method: integral equation in momentum space
def integral_equation_energy(Z, strength, n):
    x, w = np.polynomial.legendre.leggauss(n)
    theta = x * np.pi / 2
    q = 2 * np.tan(theta)
    root_w = np.sqrt(w * np.pi / np.cos(theta)**2)
    ww = np.outer(root_w, root_w)
    qi, qj = q[:, None], q[None, :]

    def lowest(E):
        K1 = ww / (2 * np.pi * ((qi**2 + qj**2) / 2 - E))
        K2 = ww / (2 * np.pi * ((qi**2 + (qj - qi)**2) / 2 - E))
        pair = strength / (1 + strength / (2 * np.sqrt(q**2 / 4 - E)))
        M = (np.diag(1 / Z - 1 / np.sqrt(q**2 - 2 * E)) - K1
             + 2 * (K2 * pair) @ K2.T)
        return np.linalg.eigvalsh(M)[0]

    return brentq(lowest, -Z**2 - 0.5, -0.6 * Z**2, xtol=1e-11)


E_free = integral_equation_energy(Z, 0.0, 80)
assert abs(E_free + Z**2) < 1e-5
E_80 = integral_equation_energy(Z, 1.0, 80)
E_acc = integral_equation_energy(Z, 1.0, 160)
assert abs(E_80 - E_acc) < 1e-5
assert -1e-5 < E_var - E_acc < 5e-4
assert abs(E_acc + 3.155) < 1e-3
assert abs(T_acc + E_var) < 1e-2
assert V_ee_acc < repulsion
assert E_acc < E_hf < best.fun < unscreened

E_corr = E_acc - E_hf
E_ion = -Z**2 / 2
print(f"Nuclear charge Z = {Z:.0f}")
print(f"Decay constant k = {k:.4f} 1/bohr")
print(f"Shift x0 = {x0:.5f} bohr")
print(f"Norm of the orbital by quadrature = {norm:.8f}")
print(f"Orbital density at nucleus phi(0)^2 = {orbital(0.0, Z)**2:.5f} 1/bohr")
print(f"HF orbital energy = {eps:.5f} hartree")
print(f"HF kinetic energy = {kinetic:.5f} hartree")
print(f"HF nuclear attraction = {attraction:.5f} hartree")
print(f"HF electron repulsion = {repulsion:.5f} hartree")
print(f"HF total energy, formula = {E_hf:.6f} hartree")
for charge, energy in grid_results.items():
    print(f"Z = {charge:.0f}: extrapolated HF grid energy = {energy:.6f}, "
          f"formula = {hf_energy(charge):.6f} hartree")
print(f"Unscreened exponential energy = {unscreened:.5f} hartree")
print(f"Best exponential exponent = {best.x:.4f} 1/bohr")
print(f"Best exponential energy = {best.fun:.5f} hartree")
print(f"Best exponential minus HF = {best.fun - E_hf:.6f} hartree")
print(f"Number of correlated basis functions = {len(basis)}")
print(f"Variational upper bound = {E_var:.5f} hartree")
print(f"Integral equation, no repulsion = {E_free:.5f} hartree")
print(f"Integral equation, 80 nodes = {E_80:.5f} hartree")
print(f"Integral equation, 160 nodes = {E_acc:.5f} hartree")
print(f"Correlation energy = {E_corr:.5f} hartree")
print(f"Correlation share of total = {100 * E_corr / E_acc:.2f} percent")
print(f"Correlated kinetic energy, variational state = {T_acc:.4f} hartree")
print(f"Correlated nuclear attraction = {-Z * contact_nuc:.4f} hartree")
print(f"Correlated electron repulsion = {V_ee_acc:.4f} hartree")
print(f"One-electron ion energy = {E_ion:.4f} hartree")
print(f"Ionization energy from -eps = {-eps:.4f} hartree")
print(f"Ionization energy from HF total = {E_ion - E_hf:.4f} hartree")
print(f"Ionization energy, accurate = {E_ion - E_acc:.4f} hartree")
print(f"HF total energy = {E_hf * HARTREE_EV:.3f} eV")
print(f"Accurate total energy = {E_acc * HARTREE_EV:.3f} eV")
print(f"Correlation energy = {E_corr * HARTREE_EV:.3f} eV")
print("every check passed")
```

Running it gives:

```
Nuclear charge Z = 2
Decay constant k = 1.5000 1/bohr
Shift x0 = 0.64864 bohr
Norm of the orbital by quadrature = 1.00000000
Orbital density at nucleus phi(0)^2 = 1.75000 1/bohr
HF orbital energy = -1.12500 hartree
HF kinetic energy = 3.08333 hartree
HF nuclear attraction = -7.00000 hartree
HF electron repulsion = 0.83333 hartree
HF total energy, formula = -3.083333 hartree
Z = 1: extrapolated HF grid energy = -0.583333, formula = -0.583333 hartree
Z = 2: extrapolated HF grid energy = -3.083332, formula = -3.083333 hartree
Z = 3: extrapolated HF grid energy = -7.583324, formula = -7.583333 hartree
Unscreened exponential energy = -3.00000 hartree
Best exponential exponent = 1.7500 1/bohr
Best exponential energy = -3.06250 hartree
Best exponential minus HF = 0.020833 hartree
Number of correlated basis functions = 40
Variational upper bound = -3.15538 hartree
Integral equation, no repulsion = -4.00000 hartree
Integral equation, 80 nodes = -3.15539 hartree
Integral equation, 160 nodes = -3.15539 hartree
Correlation energy = -0.07206 hartree
Correlation share of total = 2.28 percent
Correlated kinetic energy, variational state = 3.1553 hartree
Correlated nuclear attraction = -7.0078 hartree
Correlated electron repulsion = 0.6970 hartree
One-electron ion energy = -2.0000 hartree
Ionization energy from -eps = 1.1250 hartree
Ionization energy from HF total = 1.0833 hartree
Ionization energy, accurate = 1.1554 hartree
HF total energy = -83.902 eV
Accurate total energy = -85.863 eV
Correlation energy = -1.961 eV
every check passed
```
